# Cohen's nonellipsoidal dispersion for bismuth electrons, compared with Lax's ellipsoid: verification in Python

```python
"""
Result under test: Cohen's dispersion for the electrons at the L point of bismuth,
   E (1 + E/Eg) = T + u + u^2/Eg,   T = p1^2/2m1 + p3^2/2m3,   u = p2^2/2m2,
and its Fermi surface compared with Lax's ellipsoid  E (1 + E/Eg) = T + u.
E: energy from the conduction edge; Eg: gap; axis 2: elongated axis.
r = m2/m2' : conduction over valence remote-band mass along axis 2 (Cohen: r = 1).
lam: share of the edge inverse mass along axis 2 due to interband momentum
     (0 = Cohen, 1 = Lax).   beta = E/(E+Eg).
Units inside: meV, 1/nm, free-electron masses.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipk, ellipe

C = sc.hbar**2 / (2 * sc.m_e) / (1e-3 * sc.e) * 1e18      # hbar^2/2m0 in meV nm^2
Eg, EF = 15.0, 30.0
m = np.array([0.001, 0.25, 0.005])
m1, m2, m3 = m
pockets = 3
I2 = np.eye(2)
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
rng = np.random.default_rng(7)


# ---------- symmetry: invariance under inversion times time reversal ----------
def invariant_part(block):
    return (block + sigma[1] @ block.conj() @ sigma[1]) / 2


def scalar_defect(block):
    return np.abs(block - np.trace(block) / 2 * I2).max()


for _ in range(20):
    raw = rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))
    inv = invariant_part(raw)
    assert scalar_defect(inv @ inv.conj().T) < 1e-12
    assert scalar_defect(invariant_part(raw + raw.conj().T)) < 1e-12
    assert scalar_defect(raw @ raw.conj().T) > 1e-3       # fails without the symmetry


# ---------- one-dimensional crystal: mass sum and parity rule ----------
def crystal(phase, V1=0.2, V2=0.3, step=1e-4):
    """Zone-edge states, hbar = m0 = 1, unit reciprocal vector."""
    q = np.arange(-12, 12) + 0.5
    pot = np.diag(np.full(23, V1 / 2), 1) + np.diag(np.full(22, V2 / 2 * np.exp(1j * phase)), 2)
    pot = pot + pot.conj().T

    def ham(k):
        return np.diag((q + k)**2 / 2) + pot
    e, w = np.linalg.eigh(ham(0.0))
    p = w.conj().T @ (q[:, None] * w)
    remote = 1 + 2 * np.sum(np.abs(p[1, 2:])**2 / (e[1] - e[2:]))
    total = remote + 2 * abs(p[1, 0])**2 / (e[1] - e[0])
    cross = np.sum(p[1, 2:] * p[2:, 0] / ((e[0] + e[1]) / 2 - e[2:]))
    ends = [np.linalg.eigvalsh(ham(k))[1] for k in (-step, 0.0, step)]
    curvature = (ends[0] - 2 * ends[1] + ends[2]) / step**2
    return total, curvature, abs(cross)


total_inv, curv_inv, cross_sym = crystal(0.0)
cross_broken = crystal(0.7)[2]
assert abs(total_inv / curv_inv - 1) < 1e-4
assert cross_sym < 1e-11 and cross_broken > 1e-4


# ---------- four-state Hamiltonian and its conduction energy ----------
def bands(k, r=1.0, lam=0.0):
    k = np.atleast_2d(k)
    remote = (1 - lam) * C * k[:, 1]**2 / m2
    coupling = np.sqrt(Eg * C / m) * np.array([1.0, np.sqrt(lam), 1.0])
    M = 1j * np.einsum('ni,i,iab->nab', k, coupling, sigma)
    H = np.zeros((len(k), 4, 4), complex)
    H[:, :2, :2] = remote[:, None, None] * I2
    H[:, 2:, 2:] = -(Eg + r * remote)[:, None, None] * I2
    H[:, :2, 2:] = M
    H[:, 2:, :2] = M.conj().transpose(0, 2, 1)
    return np.linalg.eigvalsh(H)


def conduction(k, **opt):
    return bands(k, **opt)[:, -1]


ks = rng.normal(size=(200, 3)) * np.sqrt(m * EF / C)
T = C * (ks[:, 0]**2 / m1 + ks[:, 2]**2 / m3)
u = C * ks[:, 1]**2 / m2
for lam in (0.0, 0.3, 1.0):
    lev = bands(ks, lam=lam)
    assert np.abs(lev[:, 3] - lev[:, 2]).max() < 1e-9     # double degeneracy
    for E in (lev[:, 0], lev[:, 3]):
        assert np.abs(E * (1 + E / Eg) - T - u - (1 - lam)**2 * u**2 / Eg).max() < 1e-7
for r in (0.5, 2.0):
    E = conduction(ks, r=r)
    assert np.abs((E - u) * (1 + E / Eg + r * u / Eg) - T).max() < 1e-7


# ---------- Fermi surface by root search along rays ----------
def radius(d, E, **opt):
    """Scaled radius rho, k_i = sqrt(m_i) rho d_i, where the energy equals E."""
    lo = np.zeros(len(d))
    hi = np.full(len(d), 2 * np.sqrt(E * (1 + E / Eg) / C))
    for _ in range(52):
        mid = (lo + hi) / 2
        out = conduction(mid[:, None] * d * np.sqrt(m), **opt) > E
        hi = np.where(out, mid, hi)
        lo = np.where(out, lo, mid)
    return (lo + hi) / 2


def density_numeric(E, n=32, **opt):
    """Electrons per pocket, 1/cm^3, from the enclosed volume."""
    x, w = np.polynomial.legendre.leggauss(n)
    phi = 2 * np.pi * (np.arange(6) + 0.3) / 6
    X, P = [a.ravel() for a in np.meshgrid(x, phi, indexing='ij')]
    s = np.sqrt(1 - X**2)
    rho = radius(np.stack([s * np.cos(P), X, s * np.sin(P)], 1), E, **opt)
    vol = np.sqrt(m.prod()) * np.sum(np.repeat(w, 6) * rho**3 / 3) * 2 * np.pi / 6
    return 2 * vol / (2 * np.pi)**3 * 1e21


def area_numeric(E, i, j, **opt):
    """Area of the central section in the plane of axes i and j, 1/nm^2."""
    phi = 2 * np.pi * np.arange(128) / 128
    d = np.zeros((128, 3))
    d[:, i], d[:, j] = np.cos(phi), np.sin(phi)
    return np.sqrt(m[i] * m[j]) * np.mean(radius(d, E, **opt)**2) * np.pi


def density_lax(E):
    return (m.prod())**0.5 * (E * (1 + E / Eg) / C)**1.5 / (3 * np.pi**2) * 1e21


def density_cohen(E, r=1.0):
    beta = E / (E + Eg)
    return (m.prod())**0.5 * (E / C)**1.5 * (1 + E / Eg) * (1 + r * beta / 5) / (3 * np.pi**2) * 1e21


beta = EF / (EF + Eg)
waist = EF * (1 + EF / Eg)
K, L = ellipk(-beta), ellipe(-beta)
J = ((1 + beta) * K - (1 - beta) * L) / (3 * beta)
n_c, n_l = density_numeric(EF), density_numeric(EF, lam=1.0)
mesh_shift = abs(density_numeric(EF, n=20) / n_c - 1)
assert abs(n_c / density_cohen(EF) - 1) < 1e-6
assert abs(n_l / density_lax(EF) - 1) < 1e-6
assert abs(density_numeric(EF, r=0.5) / density_cohen(EF, 0.5) - 1) < 1e-6
assert abs(n_c / n_l - (1 + beta / 5) / np.sqrt(1 + EF / Eg)) < 1e-6

dirs = rng.normal(size=(300, 3))
dirs /= np.linalg.norm(dirs, axis=1)[:, None]
pts = radius(dirs, EF)[:, None] * dirs
Ts, us = C * (pts[:, 0]**2 + pts[:, 2]**2), C * pts[:, 1]**2
assert np.all(Ts + us < waist)                            # inside Lax's ellipsoid
assert np.all(Ts / waist + us / EF > 1)                   # outside ellipsoid of own semi-axes

axes_c = np.sqrt(m) * radius(np.eye(3), EF)
axes_l = np.sqrt(m) * radius(np.eye(3), EF, lam=1.0)
assert abs(axes_c[1] / np.sqrt(m2 * EF / C) - 1) < 1e-9
assert abs(axes_l[1] / axes_c[1] - np.sqrt(1 + EF / Eg)) < 1e-9
assert np.allclose(axes_c[[0, 2]], axes_l[[0, 2]], rtol=1e-9)

# ---------- extremal areas and cyclotron masses ----------
A = {}
mc = {}
for name, lam in (('Cohen', 0.0), ('Lax', 1.0)):
    for field, (i, j) in (('1', (1, 2)), ('2', (0, 2))):
        A[name, field] = area_numeric(EF, i, j, lam=lam)
        h = 0.01
        slope = (area_numeric(EF + h, i, j, lam=lam) - area_numeric(EF - h, i, j, lam=lam)) / (2 * h)
        mc[name, field] = C / np.pi * slope
freq = {key: sc.hbar * a * 1e18 / (2 * np.pi * sc.e) for key, a in A.items()}
assert abs(A['Cohen', '1'] / (4 * np.sqrt(m2 * m3 * EF * waist) / C * J) - 1) < 1e-7
assert abs(A['Lax', '1'] / (np.pi * np.sqrt(m2 * m3) * waist / C) - 1) < 1e-7
assert abs(A['Cohen', '2'] / A['Lax', '2'] - 1) < 1e-9
mc_lax1 = np.sqrt(m2 * m3) * (1 + 2 * EF / Eg)
assert abs(mc['Lax', '1'] / mc_lax1 - 1) < 1e-5
assert abs(mc['Cohen', '1'] / (mc_lax1 * 2 / np.pi * K / np.sqrt(1 + EF / Eg)) - 1) < 1e-5
assert abs(mc['Cohen', '2'] / (np.sqrt(m1 * m3) * (1 + 2 * EF / Eg)) - 1) < 1e-5


# ---------- velocity at the tip ----------
def tip_velocity(ktip, lam):
    h = 1e-5
    e = conduction([[0, ktip - h, 0], [0, ktip + h, 0]], lam=lam)
    return (e[1] - e[0]) / (2 * h) * 1e-12 * sc.e / sc.hbar


v_c, v_l = tip_velocity(axes_c[1], 0.0), tip_velocity(axes_l[1], 1.0)
assert abs(v_c / np.sqrt(2 * EF * 1e-3 * sc.e / (m2 * sc.m_e)) - 1) < 1e-6
assert abs(v_c / v_l - (1 + 2 * EF / Eg) / np.sqrt(1 + EF / Eg)) < 1e-5


# ---------- neck for unequal remote masses ----------
def profile(r):
    s = np.linspace(0, 0.5, 201)
    k1 = [brentq(lambda k: conduction([[k, np.sqrt(x * m2 * EF / C), 0]], r=r)[0] - EF,
                 0, 2 * axes_c[0], xtol=1e-13) for x in s]
    sec = (np.array(k1) / k1[0])**2
    return s[np.argmax(sec)], sec.max()


r_crit = 1 + Eg / EF
s_neck, bulge = profile(2.0)
assert profile(r_crit - 0.1)[0] == 0.0
assert abs(s_neck - (2 * beta - 1) / (4 * beta)) < 0.003


# ---------- explicit remote bands: eight states ----------
def unit_block():
    a = rng.normal(size=4)
    a /= np.linalg.norm(a)
    return a[0] * I2 + 1j * np.einsum('i,iab->ab', a[1:], sigma)


def eight_state(k, gap, blocks, mix=200.0):
    """Order: conduction, valence, lower remote, upper remote. mix in meV nm."""
    H = np.zeros((8, 8), complex)
    up = np.sqrt(C * gap * (1 / m2 - 1)) * k[1]
    down = np.sqrt(C * gap * (1 / m2 + 1)) * k[1]
    cv = 1j * np.sqrt(Eg * C) * (k[0] / np.sqrt(m1) * sigma[0] + k[2] / np.sqrt(m3) * sigma[2])
    for i, j, b in ((0, 1, cv), (0, 2, up * blocks[0]), (1, 3, down * blocks[1]),
                    (2, 3, mix * k[1] * blocks[2])):
        H[2*i:2*i+2, 2*j:2*j+2] = b
    H = H + H.conj().T
    H += np.diag(np.repeat([0, -Eg, -gap, gap - Eg], 2) + C * k[1]**2)
    return np.linalg.eigvalsh(H)[4]


k_tip = np.array([0, axes_c[1], 0])
s0 = 0.5
k_obl = np.array([np.sqrt(m1 * waist * (1 - s0) * (1 + beta * s0) / C), np.sqrt(s0) * axes_c[1], 0])
assert abs(conduction(k_obl)[0] - EF) < 1e-8
trial = [unit_block() for _ in range(3)]
err = [eight_state(k_obl, g, trial) - EF for g in (16000.0, 64000.0)]
assert 3.6 < err[0] / err[1] < 4.4                        # folding error falls as 1/gap
remote_gap = 1000.0
sets = [[unit_block() for _ in range(3)] for _ in range(200)]
err_tip = max(abs(eight_state(k_tip, remote_gap, b) - EF) for b in sets)
err_obl = max(abs(eight_state(k_obl, remote_gap, b) - EF) for b in sets)


# ---------- temperature at fixed Fermi level ----------
def thermal_ratio(temp):
    kT = sc.k * temp / (1e-3 * sc.e)
    top = EF + 40 * kT
    edge = max(0.0, EF - 40 * kT)
    minus_df = lambda E: 1 / (4 * kT * np.cosh((E - EF) / (2 * kT))**2)
    direct = lambda E: density_cohen(E + 1e-20j).imag / 1e-20 / (np.exp((E - EF) / kT) + 1)
    a = quad(lambda E: density_cohen(E) * minus_df(E) / n_c, edge, top, points=[EF], limit=200)[0]
    b = quad(lambda E: direct(E) / n_c, 0, top, points=[EF], limit=200)[0]
    assert abs(a / b - 1) < 1e-5
    return a


EF_lax_same = brentq(lambda E: density_lax(E) / n_c - 1, 1.0, EF)
lam_res = 0.1
tip_res = np.sqrt(m2) * radius(np.eye(3)[1:2], EF, lam=lam_res)[0]
B = 0.1
quantum = {f: sc.hbar * sc.e * B / (mc['Cohen', f] * sc.m_e) / (1e-3 * sc.e) for f in '12'}

print(f"gap Eg = {Eg:.1f} meV, Fermi energy E = {EF:.1f} meV, pockets = {pockets}")
print(f"edge masses m1, m2, m3 = {m1:.3f}, {m2:.3f}, {m3:.3f} m0")
print(f"E/Eg = {EF/Eg:.3f}, beta = {beta:.4f}, E(1+E/Eg) = {waist:.2f} meV")
print(f"1D crystal: inverse mass from sum {total_inv:.5f}, from curvature {curv_inv:.5f} (1/m0)")
print(f"1D crystal: second-order c-v element, inversion kept {cross_sym:.1e}, broken {cross_broken:.1e}")
print(f"semi-axes Cohen k1, k2, k3 = {axes_c[0]:.5f}, {axes_c[1]:.5f}, {axes_c[2]:.5f} 1/nm")
print(f"semi-axes Lax   k1, k2, k3 = {axes_l[0]:.5f}, {axes_l[1]:.5f}, {axes_l[2]:.5f} 1/nm")
print(f"length ratio Lax/Cohen along axis 2 = {axes_l[1]/axes_c[1]:.4f}")
print(f"density, all pockets: Cohen {pockets*n_c/1e17:.3f}, Lax {pockets*n_l/1e17:.3f} 1e17/cm^3")
print(f"density ratio Cohen/Lax = {n_c/n_l:.4f}, relative angular-mesh shift = {mesh_shift:.1e}")
print(f"volume, Cohen over ellipsoid of same semi-axes = {1+beta/5:.4f}")
print(f"Fermi energy at which Lax gives Cohen's density = {EF_lax_same:.2f} meV")
print(f"elliptic integrals K(-beta) = {K:.5f}, E(-beta) = {L:.5f}, J = {J:.5f}")
print(f"long section, Cohen over ellipse of same semi-axes = {4*J/np.pi:.4f}")
for f in '12':
    print(f"field along {f}: oscillation frequency Cohen {freq['Cohen',f]:.3f}, Lax {freq['Lax',f]:.3f} T")
    print(f"field along {f}: cyclotron mass Cohen {mc['Cohen',f]:.5f}, Lax {mc['Lax',f]:.5f} m0")
print(f"long-section ratios Cohen/Lax: area {A['Cohen','1']/A['Lax','1']:.4f}, "
      f"mass {mc['Cohen','1']/mc['Lax','1']:.4f}")
print(f"tip velocity: Cohen {v_c/1e5:.4f}, Lax {v_l/1e5:.4f} 1e5 m/s, ratio {v_c/v_l:.4f}")
print(f"neck appears for m2/m2' above {r_crit:.3f}")
print(f"m2/m2' = 2: widest section at s = {s_neck:.4f}, area over waist = {bulge:.4f}")
for r in (0.5, 2.0):
    print(f"m2/m2' = {r:.1f}: density over Cohen's equal-mass density = {density_numeric(EF, r=r)/n_c:.4f}")
print(f"residual interband share lam = {lam_res:.2f}: tip k2 = {tip_res:.5f} 1/nm, "
      f"over Cohen {tip_res/axes_c[1]:.4f}")
print(f"  interband momentum along 2 over that along 1: {np.sqrt(lam_res*m1/m2):.4f} "
      f"(lam = 1: {np.sqrt(m1/m2):.4f})")
print(f"folding error ratio, remote gap 16 eV over 64 eV = {err[0]/err[1]:.3f}")
print(f"remote gap {remote_gap/1000:.1f} eV, 200 random couplings: largest energy error "
      f"tip {err_tip:.2f}, oblique (s = {s0:.1f}) {err_obl:.2f} meV")
print(f"free-electron term left out at the waist: axis 1 {C*axes_c[0]**2:.3f}, "
      f"axis 3 {C*axes_c[2]**2:.3f} meV")
for temp in (4.2, 77.0):
    print(f"T = {temp:.1f} K: kT = {sc.k*temp/(1e-3*sc.e):.3f} meV, "
          f"density over T = 0 value, fixed level = {thermal_ratio(temp):.4f}")
print(f"Landau spacing at {B:.1f} T: field along 1 {quantum['1']:.3f}, along 2 {quantum['2']:.3f} meV")
print("all assertions hold")
```

Output:

```
gap Eg = 15.0 meV, Fermi energy E = 30.0 meV, pockets = 3
edge masses m1, m2, m3 = 0.001, 0.250, 0.005 m0
E/Eg = 2.000, beta = 0.6667, E(1+E/Eg) = 90.00 meV
1D crystal: inverse mass from sum 3.83040, from curvature 3.83040 (1/m0)
1D crystal: second-order c-v element, inversion kept 3.7e-15, broken 4.1e-02
semi-axes Cohen k1, k2, k3 = 0.04860, 0.44368, 0.10868 1/nm
semi-axes Lax   k1, k2, k3 = 0.04860, 0.76848, 0.10868 1/nm
length ratio Lax/Cohen along axis 2 = 1.7321
density, all pockets: Cohen 2.691, Lax 4.113 1e17/cm^3
density ratio Cohen/Lax = 0.6543, relative angular-mesh shift = 2.7e-07
volume, Cohen over ellipsoid of same semi-axes = 1.1333
Fermi energy at which Lax gives Cohen's density = 25.27 meV
elliptic integrals K(-beta) = 1.37686, E(-beta) = 1.80661, J = 0.84628
long section, Cohen over ellipse of same semi-axes = 1.0775
field along 1: oscillation frequency Cohen 17.099, Lax 27.486 T
field along 1: cyclotron mass Cohen 0.08946, Lax 0.17678 m0
field along 2: oscillation frequency Cohen 1.738, Lax 1.738 T
field along 2: cyclotron mass Cohen 0.01118, Lax 0.01118 m0
long-section ratios Cohen/Lax: area 0.6221, mass 0.5061
tip velocity: Cohen 2.0545, Lax 0.7117 1e5 m/s, ratio 2.8868
neck appears for m2/m2' above 1.500
m2/m2' = 2: widest section at s = 0.1250, area over waist = 1.0208
m2/m2' = 0.5: density over Cohen's equal-mass density = 0.9412
m2/m2' = 2.0: density over Cohen's equal-mass density = 1.1176
residual interband share lam = 0.10: tip k2 = 0.46252 1/nm, over Cohen 1.0425
  interband momentum along 2 over that along 1: 0.0200 (lam = 1: 0.0632)
folding error ratio, remote gap 16 eV over 64 eV = 3.956
remote gap 1.0 eV, 200 random couplings: largest energy error tip 0.57, oblique (s = 0.5) 1.10 meV
free-electron term left out at the waist: axis 1 0.090, axis 3 0.450 meV
T = 4.2 K: kT = 0.362 meV, density over T = 0 value, fixed level = 1.0007
T = 77.0 K: kT = 6.635 meV, density over T = 0 value, fixed level = 1.2281
Landau spacing at 0.1 T: field along 1 0.129, along 2 1.035 meV
all assertions hold
```
